# Stopping the growth of a mixed-conducting scale with applied voltage: a numerical check

```python
"""
Result under test: a uniform mixed-conducting scale stops growing when the
electronic voltage U (gas face minus metal face) equals
    E = [mu_M(metal) - mu_M(gas)] / (z F),
and the current is then electronic, directed inward, of size sigma_e E / L.
L: thickness; sigma_i, sigma_e: ionic and electronic conductivities;
mu_M: chemical potential of the metal; z: cation charge; F: Faraday constant.
Positive current points from metal to gas. Lengths are in cm unless named.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

F = const.physical_constants["Faraday constant"][0]
R = const.R


def solve_scale(length, s_i, s_e, emf, voltage=None, current=None, cells=6):
    """Solve conservation of both currents on a grid.

    Unknowns are mu_M/(zF) and electronic potential at each node.
    Returns ionic current, electronic current, voltage and dissipated heat.
    """
    n = cells + 1
    h = length / cells
    identity = np.eye(2 * n)
    d_mu = np.diff(identity[:n], axis=0)
    d_phi = np.diff(identity[n:], axis=0)
    ion_faces = -s_i / h * (d_mu + d_phi)
    electron_faces = -s_e / h * d_phi
    if current is None:
        drive, value = identity[-1], voltage
    else:
        drive, value = ion_faces[-1] + electron_faces[-1], current
    matrix = np.vstack([identity[0], identity[n - 1], identity[n], drive,
                        np.diff(ion_faces, axis=0),
                        np.diff(electron_faces, axis=0)])
    rhs = np.zeros(2 * n)
    rhs[0], rhs[3] = emf, value
    answer = np.linalg.solve(matrix, rhs)
    ion = ion_faces @ answer
    electron = electron_faces @ answer
    heat = np.sum(ion**2 * h / s_i + electron**2 * h / s_e)
    return ion[0], electron[0], answer[-1], heat


def stall_time(start, end, final_length, growth_constant):
    """Time between thickness ratios start and end at fixed current."""
    return final_length**2 / growth_constant * (
        start - end + np.log((1 - start) / (1 - end)))


# Uniform scale: imposed voltage, imposed current, open circuit and heat.
s_i, s_e, emf = 0.3, 0.9, 1.1
t_i = s_i / (s_i + s_e)
for length in (0.4, 1.0, 3.0):
    for voltage in (0.0, 0.5, emf, 1.6):
        ion, electron, _, _ = solve_scale(length, s_i, s_e, emf, voltage)
        assert np.isclose(ion, s_i * (emf - voltage) / length, atol=1e-10)
        assert np.isclose(electron, -s_e * voltage / length, atol=1e-10)
    ion, electron, voltage, _ = solve_scale(length, s_i, s_e, emf, current=0)
    assert np.isclose(voltage, t_i * emf)
    assert np.isclose(ion, t_i * s_e * emf / length)
    for inward in (0.2, 2.0):
        ion = solve_scale(length, s_i, s_e, emf, current=-inward)[0]
        assert np.isclose(ion, t_i * (s_e * emf / length - inward))
    ion, electron, voltage, heat = solve_scale(length, s_i, s_e, emf, emf)
    assert np.isclose(heat, -electron * voltage)
    assert np.isclose(heat, s_e * emf**2 / length)

# Growth and reduction at fixed current, using the grid solver for the rate.
inward = 0.99
stall_length = s_e * emf / inward
k_test = t_i * s_e * emf
for start in (0.2, 2.0):
    def thickness_rate(time, state):
        return [solve_scale(state[0], s_i, s_e, emf, current=-inward)[0]]

    path = solve_ivp(thickness_rate, (0, 12), [start * stall_length],
                     rtol=1e-8, atol=1e-10)
    assert path.success
    end = path.y[0, -1] / stall_length
    assert abs(end - 1) < 0.15
    assert np.isclose(stall_time(start, end, stall_length, k_test),
                      12, rtol=1e-5)
    late = solve_ivp(thickness_rate, (0, 60), [start * stall_length],
                     rtol=1e-8, atol=1e-10)
    assert abs(late.y[0, -1] / stall_length - 1) < 1e-5


def defect_currents(voltage, charge, ratio, length, d_vac=0.02, d_hole=1.0):
    """Ionic and hole currents from Nernst-Planck fluxes.

    Voltage is in RT/F. Vacancy charge is -charge, and neutrality makes
    hole concentration charge times vacancy concentration.
    Mass action gives vacancy concentration at the two gas pressures.
    """
    c_gas = ratio**(1 / (2 * (charge + 1)))
    slope = (c_gas - 1) / length
    resistance = quad(lambda x: 1 / (charge * (1 + slope * x)), 0, length)[0]
    vacancy = (voltage - np.log(c_gas)) / resistance - slope
    hole = -(charge + 1) * slope - vacancy
    return -charge * d_vac * vacancy, d_hole * hole


def defect_stop(charge, ratio, length=1.0):
    return brentq(lambda u: defect_currents(u, charge, ratio, length)[0],
                  0, 50)


# Defect transport tests the Nernst voltage and the average conductivity.
for charge in (1, 2):
    for ratio in (1e4, 2e8):
        log_ratio = np.log(ratio)
        mean_c = quad(lambda y: np.exp(y / (2 * (charge + 1))),
                      0, log_ratio)[0] / log_ratio
        for length in (0.5, 2.0):
            stop = defect_stop(charge, ratio, length)
            assert np.isclose(stop, log_ratio / (2 * charge), rtol=1e-8)
            hole_current = defect_currents(stop, charge, ratio, length)[1]
            assert np.isclose(hole_current,
                              -charge * mean_c * stop / length, rtol=1e-7)
            for voltage in (0.0, 0.4 * stop, 1.3 * stop):
                ion, hole = defect_currents(voltage, charge, ratio, length)
                expected = charge**2 * 0.02 * mean_c * (stop-voltage)/length
                assert np.isclose(ion, expected, rtol=1e-7)
                assert np.isclose(hole, -charge * mean_c * voltage / length,
                                  rtol=1e-7, atol=1e-7)

# Rough typical inputs for CoO on Co; conductivities are averages over ln p.
temperature = 1473.0
p_gas, p_diss = 0.2, 1e-9
sigma_i, sigma_e = 3e-4, 5.0
molar_volume = 11.6
z = 2
length = 10e-4
set_current = 300.0
thermal_conductivity = 0.03
thermopower = 0.3e-3
lead_resistivity, lead_length = 1e-4, 0.1
hole_mobility, permittivity = 0.3, 13.0
jump_length = 0.3e-7
chemical_diffusion = 2e-6

thermal_voltage = R * temperature / F
pressure_ratio = p_gas / p_diss
stop_voltage = thermal_voltage / 4 * np.log(pressure_ratio)
ion_fraction = sigma_i / (sigma_i + sigma_e)
open_ion, _, open_voltage, _ = solve_scale(
    length, sigma_i, sigma_e, stop_voltage, current=0)
stop_ion, stop_electron, _, heat = solve_scale(
    length, sigma_i, sigma_e, stop_voltage, stop_voltage)
assert abs(stop_ion) < 1e-6 * open_ion
assert np.isclose(-stop_electron, sigma_e * stop_voltage / length)
assert np.isclose(-stop_electron, open_ion / ion_fraction, rtol=1e-6)
growth_k = (molar_volume * ion_fraction * sigma_e * stop_voltage / (z * F))
growth_rate = molar_volume * open_ion / (z * F)
assert np.isclose(growth_rate, growth_k / length, rtol=1e-6)
final_length = sigma_e * stop_voltage / set_current
time_99 = stall_time(0, 0.99, final_length, growth_k)

# Joule heating alone: one cooled face and one insulated face.
# Peltier heat is left out, though it is comparable for this thermopower.
cells = 40
step = length / cells
heat_matrix = (2*np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1))
heat_matrix[0, 1] = -2
profile = np.linalg.solve(
    heat_matrix, np.full(cells, heat / length * step**2
                         / thermal_conductivity))
inner_rise = heat * length / (2 * thermal_conductivity)
assert np.isclose(profile[0], inner_rise, rtol=1e-9)
sb_cm = const.Stefan_Boltzmann * 1e-4
radiative_temperature = (temperature**4 + heat / sb_cm)**0.25
heat_for_10K = sb_cm * ((temperature + 10)**4 - temperature**4)
length_for_10K = sigma_e * stop_voltage**2 / heat_for_10K
heat_check = solve_scale(length_for_10K, sigma_i, sigma_e,
                         stop_voltage, stop_voltage)[3]
assert np.isclose(heat_check, heat_for_10K)

# A source set to E across scale plus metal lead leaves some growth.
lead_resistance = lead_resistivity * lead_length


def source_error(voltage):
    ion, electron, _, _ = solve_scale(length, sigma_i, sigma_e,
                                      stop_voltage, voltage)
    return voltage - lead_resistance * (ion + electron) - stop_voltage


face_voltage = brentq(source_error, 0, stop_voltage)
leftover = solve_scale(length, sigma_i, sigma_e, stop_voltage,
                       face_voltage)[0] / open_ion
scale_resistance = length / sigma_e
assert np.isclose(leftover, lead_resistance
                  / (lead_resistance + scale_resistance), rtol=1e-3)

# Conductivity variation for doubly charged vacancies and free holes.
log_ratio = np.log(pressure_ratio)
relative_mean = quad(lambda y: np.exp((y - log_ratio) / 6),
                     0, log_ratio)[0] / log_ratio
sigma_gas = sigma_e / relative_mean
sigma_metal = sigma_gas * pressure_ratio**(-1 / 6)
hole_metal = sigma_metal / (const.e * hole_mobility)
hole_gas = sigma_gas / (const.e * hole_mobility)
hole_site_fraction = hole_gas * molar_volume / const.N_A
debye_m = np.sqrt(permittivity * const.epsilon_0 * thermal_voltage
                  / (const.e * 3 * hole_metal * 1e6))
trapped_voltage = thermal_voltage * defect_stop(1, pressure_ratio)
assert np.isclose(trapped_voltage, 2 * stop_voltage)

# Size of nonlinear hopping and of the composition transient.
field = stop_voltage / length
jump_ratio = z * field * jump_length / (2 * thermal_voltage)
assert np.sinh(jump_ratio) / jump_ratio - 1 < 1e-6
relax_time = length**2 / (np.pi**2 * chemical_diffusion)
laplacian = (2*np.eye(99) - np.eye(99, k=1) - np.eye(99, k=-1))
slow_rate = (chemical_diffusion * np.linalg.eigvalsh(laplacian)[0]
             / (length / 100)**2)
assert np.isclose(1 / slow_rate, relax_time, rtol=1e-3)
growth_time = length**2 / (2 * growth_k)

print("CoO on Co: rough typical inputs")
print(f"Temperature: {temperature:.0f} K")
print(f"Oxygen pressure, gas face: {p_gas:.1f} atm")
print(f"Oxygen pressure, metal face: {p_diss:.1e} atm")
print(f"Mean ionic conductivity: {sigma_i:.1e} S/cm")
print(f"Mean electronic conductivity: {sigma_e:.1f} S/cm")
print(f"Oxide molar volume: {molar_volume:.1f} cm3/mol")
print(f"Cation charge number: {z:d}")
print(f"Reference thickness: {length*1e4:.0f} um")
print("Results of the uniform isothermal model")
print(f"Thermal voltage RT/F: {thermal_voltage:.4f} V")
print(f"Stopping voltage: {stop_voltage:.4f} V")
print(f"Ionic transference number: {ion_fraction:.3e}")
print(f"Open-circuit voltage: {open_voltage*1e6:.2f} uV")
print(f"Open-circuit ionic current: {open_ion:.4f} A/cm2")
print(f"Open-circuit growth rate: {growth_rate*1e7:.1f} nm/s")
print(f"Growth constant k, L^2=2kt: {growth_k:.3e} cm2/s")
for microns in (1, 10, 100, 1000):
    _, electron, _, power = solve_scale(
        microns * 1e-4, sigma_i, sigma_e, stop_voltage, stop_voltage)
    print(f"L={microns} um: inward current {-electron:.2f} A/cm2")
    print(f"L={microns} um: heat {power:.2f} W/cm2")
print(f"Imposed inward current: {set_current:.0f} A/cm2")
print(f"Final thickness at that current: {final_length*1e4:.1f} um")
print(f"Time from bare metal to 99%: {time_99/3600:.2f} h")
print("Neglected effects, at reference thickness")
print(f"Thermal conductivity (rough): {thermal_conductivity:.2f} W/(cm K)")
print(f"Temperature difference, Joule heat only: {inner_rise:.1f} K")
print(f"Black one-face radiative balance: {radiative_temperature:.0f} K")
print(f"Thickness for 10 K radiative rise: {length_for_10K:.2f} cm")
print(f"Thermopower (rough): {thermopower*1e3:.1f} mV/K")
print(f"Seebeck voltage, Joule heat only: {thermopower*inner_rise*1e3:.1f} mV")
print(f"Lead resistivity (rough): {lead_resistivity:.1e} ohm cm")
print(f"Metal lead length: {lead_length*10:.1f} mm")
print(f"Scale area resistance: {scale_resistance:.2e} ohm cm2")
print(f"Lead area resistance: {lead_resistance:.2e} ohm cm2")
print(f"Growth left by lead drop: {leftover*100:.2f} %")
print(f"Stop voltage, one trapped hole: {trapped_voltage:.4f} V")
print(f"Gas-face electronic conductivity: {sigma_gas:.2f} S/cm")
print(f"Metal-face electronic conductivity: {sigma_metal:.3f} S/cm")
print(f"Hole mobility (rough): {hole_mobility:.1f} cm2/(V s)")
print(f"Relative permittivity (rough): {permittivity:.0f}")
print(f"Metal-face Debye length: {debye_m*1e9:.2f} nm")
print(f"Gas-face holes per cation site: {hole_site_fraction*100:.2f} %")
print(f"Mean field: {field*1e-6:.2e} MV/cm")
print(f"Ion jump length (rough): {jump_length*1e7:.1f} nm")
print(f"Jump field energy / 2kT: {jump_ratio:.2e}")
print(f"Chemical diffusion (rough): {chemical_diffusion:.1e} cm2/s")
print(f"Composition relaxation time: {relax_time:.4f} s")
print(f"Open-circuit growth time: {growth_time:.1f} s")
print("every check passed")
```

Output:

```
CoO on Co: rough typical inputs
Temperature: 1473 K
Oxygen pressure, gas face: 0.2 atm
Oxygen pressure, metal face: 1.0e-09 atm
Mean ionic conductivity: 3.0e-04 S/cm
Mean electronic conductivity: 5.0 S/cm
Oxide molar volume: 11.6 cm3/mol
Cation charge number: 2
Reference thickness: 10 um
Results of the uniform isothermal model
Thermal voltage RT/F: 0.1269 V
Stopping voltage: 0.6065 V
Ionic transference number: 6.000e-05
Open-circuit voltage: 36.39 uV
Open-circuit ionic current: 0.1820 A/cm2
Open-circuit growth rate: 109.4 nm/s
Growth constant k, L^2=2kt: 1.094e-08 cm2/s
L=1 um: inward current 30327.27 A/cm2
L=1 um: heat 18394.87 W/cm2
L=10 um: inward current 3032.73 A/cm2
L=10 um: heat 1839.49 W/cm2
L=100 um: inward current 303.27 A/cm2
L=100 um: heat 183.95 W/cm2
L=1000 um: inward current 30.33 A/cm2
L=1000 um: heat 18.39 W/cm2
Imposed inward current: 300 A/cm2
Final thickness at that current: 101.1 um
Time from bare metal to 99%: 9.38 h
Neglected effects, at reference thickness
Thermal conductivity (rough): 0.03 W/(cm K)
Temperature difference, Joule heat only: 30.7 K
Black one-face radiative balance: 4259 K
Thickness for 10 K radiative rise: 2.51 cm
Thermopower (rough): 0.3 mV/K
Seebeck voltage, Joule heat only: 9.2 mV
Lead resistivity (rough): 1.0e-04 ohm cm
Metal lead length: 1.0 mm
Scale area resistance: 2.00e-04 ohm cm2
Lead area resistance: 1.00e-05 ohm cm2
Growth left by lead drop: 4.76 %
Stop voltage, one trapped hole: 1.2131 V
Gas-face electronic conductivity: 16.62 S/cm
Metal-face electronic conductivity: 0.687 S/cm
Hole mobility (rough): 0.3 cm2/(V s)
Relative permittivity (rough): 13
Metal-face Debye length: 1.46 nm
Gas-face holes per cation site: 0.67 %
Mean field: 6.07e-04 MV/cm
Ion jump length (rough): 0.3 nm
Jump field energy / 2kT: 1.43e-04
Chemical diffusion (rough): 2.0e-06 cm2/s
Composition relaxation time: 0.0507 s
Open-circuit growth time: 45.7 s
every check passed
```
